\section*{Which way does a right-handed half-helix antenna send $m=+1$?}

\textbf{Question.} I am modelling a nitrogen helicon source. Its antenna is a right-handed half helix of length $L_a=$ 10 cm: two legs on opposite sides of the tube, each twisted by half a turn, joined by a ring at either end. For the untwisted version (the Nagoya III antenna, with straight legs) I expect a wavenumber spectrum that treats both axial directions alike. What is the spectrum of the azimuthal current once the legs are twisted? Where does it peak, and which way does $m=+1$ go relative to the static magnetic field? I keep losing a sign, so I would like to see the result obtained in two separate ways.

\bigskip
\textbf{Answer.} For odd $m$, the right-handed half helix has
\begin{equation}
K_\phi(m,k)=-\frac{2I_0}{\pi}\,\frac{kL_a}{m}\,
\frac{\sin\!\left[(kL_a+m\pi)/2\right]}{kL_a+m\pi}.
\label{short}
\end{equation}
With the conventions below, its main lobe for $m=+1$ lies at negative $k$. If the static field points along $+z$, the $m=+1$ pattern is therefore launched mainly against the field, and $m=-1$ mainly along it. Both derivations keep the twist angle general, so they cover the Nagoya III antenna too.

\subsection*{Conventions and model}

The conductors are thin wires on a cylinder of radius $a$, with coordinates $(\phi,z)$ and $\phi$ increasing by the right-hand rule about $+z$. Every physical quantity is the real part of a complex amplitude times $e^{-i\omega t}$, with $\omega>0$. The surface current density is expanded as
\begin{equation}
\mathbf K(\phi,z)=\sum_{m}\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,
\mathbf K(m,k)\,e^{i(m\phi+kz)},
\label{expansion}
\end{equation}
with the inverse
\begin{equation}
\mathbf K(m,k)=\frac{1}{2\pi}\int_0^{2\pi}\!d\phi\int_{-\infty}^{\infty}\!dz\;
\mathbf K(\phi,z)\,e^{-i(m\phi+kz)} .
\label{inverse}
\end{equation}
The phase $m\phi+kz-\omega t$ moves towards $+z$ when $k>0$ and towards $-z$ when $k<0$. At fixed $z$ it turns in the direction of increasing $\phi$ when $m>0$. ``Launch direction'' here means the direction of this axial phase motion.

Let the legs turn by a total angle $\Theta$ between $z=-L_a/2$ and $z=L_a/2$:
\begin{equation}
\phi_1(z)=\frac{\Theta z}{L_a},\qquad \phi_2(z)=\frac{\Theta z}{L_a}+\pi .
\label{legs}
\end{equation}
Leg 1 carries the current $I_0$ towards $+z$, and leg 2 carries it back towards $-z$. The Nagoya III antenna has $\Theta=0$. A right-handed half helix has $\Theta=+\pi$, since $\phi$ then grows with $z$, and a left-handed one has $\Theta=-\pi$.

At the upper ring the current passes from leg 1 to leg 2, and at the lower ring from leg 2 to leg 1. In each ring it divides equally between the two half-circles. The amplitude $I_0$ is prescribed and is the same all along each leg, and the source is taken to close the circuit at the feed. The gas does not enter: $\mathbf K$ is fixed by the conductors and their current.

Two abbreviations shorten the algebra:
\begin{equation}
u=kL_a,\qquad w=u+m\Theta .
\label{abbr}
\end{equation}
Where $w=0$, the quotient $\sin(w/2)/w$ stands for its limit, $1/2$.

\subsection*{Derivation 1: axial current and continuity}

This route never looks at an azimuthal current. It transforms the axial component and lets charge conservation supply the other one.

\textbf{Step 1: the axial current.} The rings carry no axial current. A leg at angle $\phi_j(z)$ must give its full current when $K_z$ is integrated over the circumference element $a\,d\phi$. Hence, for $|z|<L_a/2$,
\begin{equation}
K_z(\phi,z)=\frac{I_0}{a}\left[\delta(\phi-\phi_1(z))-\delta(\phi-\phi_2(z))\right],
\label{kzreal}
\end{equation}
and $K_z=0$ beyond the ends. The delta functions are understood as periodic in $\phi$.

\textbf{Step 2: its transform.} The $\phi$ integral in \eqref{inverse} replaces $\phi$ by the leg angles. The second leg differs from the first by the factor $-e^{-im\pi}=-(-1)^m$, so
\begin{equation}
K_z(m,k)=\frac{I_0}{2\pi a}\left[1-(-1)^m\right]
\int_{-L_a/2}^{L_a/2}e^{-i(k+m\Theta/L_a)z}\,dz .
\label{kzint}
\end{equation}
The bracket is 2 for odd $m$ and 0 for even $m$. With $z=L_a s$ the remaining integral becomes
\begin{equation}
L_a\int_{-1/2}^{1/2}e^{-iws}\,ds=2L_a\,\frac{\sin(w/2)}{w},
\label{sinc}
\end{equation}
and therefore, for odd $m$,
\begin{equation}
K_z(m,k)=\frac{2I_0L_a}{\pi a}\,\frac{\sin(w/2)}{w}.
\label{kz}
\end{equation}
Twisting the legs thus shifts the axial spectrum of each $m$ rigidly along the $k$ axis, by $-m\Theta/L_a$.

\textbf{Step 3: continuity.} No charge collects on the conductors of the closed circuit, so the surface divergence vanishes:
\begin{equation}
\frac1a\frac{\partial K_\phi}{\partial\phi}+\frac{\partial K_z}{\partial z}=0
\quad\Longrightarrow\quad
\frac{m}{a}K_\phi(m,k)+kK_z(m,k)=0 .
\label{div}
\end{equation}
For $m\neq0$ this gives $K_\phi=-(ka/m)K_z$. Inserting \eqref{kz}, the radius cancels, and for odd $m$
\begin{equation}
K_\phi(m,k)=-\frac{2I_0}{\pi}\,\frac{u}{m}\,\frac{\sin(w/2)}{w}.
\label{general}
\end{equation}
For even $m\neq0$ the axial part is zero, so the azimuthal part is zero as well. For $m=0$ equation \eqref{div} leaves $K_\phi$ undetermined. Setting $\Theta=\pi$ in \eqref{general} gives \eqref{short}.

\subsection*{Derivation 2: adding up the azimuthal wire elements}

This route never uses the axial current density or the divergence condition. It follows the wires and adds the azimuthal contribution of each piece.

\textbf{Step 1: a line-integral formula.} For a thin wire, $\mathbf K\,dA$ becomes $I\,d\boldsymbol\ell$, where $dA=a\,d\phi\,dz$ and the azimuthal part of $d\boldsymbol\ell$ is $a\,d\phi$. The radius cancels in \eqref{inverse}, leaving
\begin{equation}
K_\phi(m,k)=\frac1{2\pi}\sum_j I_j\int_{\text{wire }j}e^{-i(m\phi+kz)}\,d\phi ,
\label{line}
\end{equation}
where each wire is traversed in the direction in which $I_j$ is counted positive.

\textbf{Step 2: the legs.} On leg 1, put $z=L_as$ and $\phi=\Theta s$, so that $d\phi=\Theta\,ds$. Leg 2, also traversed upwards, has current $-I_0$ and the extra phase factor $e^{-im\pi}$. For odd $m$ this factor is $-1$ and the two legs contribute equally:
\begin{equation}
K_\phi^{\text{legs}}=\frac{I_0}{2\pi}\,2\Theta\int_{-1/2}^{1/2}e^{-iws}\,ds
=\frac{2I_0}{\pi}\,\Theta\,\frac{\sin(w/2)}{w}.
\label{legsum}
\end{equation}
Straight legs contribute nothing, because they have no azimuthal component.

\textbf{Step 3: one ring.} Let the current enter a ring at angle $\phi_0$ and leave at the opposite point. One half-circle runs from $\phi_0$ to $\phi_0+\pi$, the other from $\phi_0$ to $\phi_0-\pi$. For odd $m$ both integrals have the same value:
\begin{equation}
\int_{\phi_0}^{\phi_0\pm\pi}e^{-im\phi}\,d\phi
=\frac{i}{m}\,e^{-im\phi_0}\left(e^{\mp im\pi}-1\right)
=-\frac{2i}{m}\,e^{-im\phi_0}.
\label{arc}
\end{equation}
The two halves, each carrying $I_0/2$, therefore act together like a single half-circle carrying $I_0$.

\textbf{Step 4: both rings.} At $z=L_a/2$ the current enters from leg 1, at $\phi_0=\Theta/2$. Including the axial phase $e^{-iu/2}$, this ring contributes to the sum in \eqref{line}
\begin{equation}
-\frac{2iI_0}{m}\,e^{-im\Theta/2}e^{-iu/2}=-\frac{2iI_0}{m}\,e^{-iw/2}.
\label{top}
\end{equation}
At $z=-L_a/2$ the current enters from leg 2, at $\phi_0=\pi-\Theta/2$. The axial phase is now $e^{iu/2}$, and $e^{-im\pi}=-1$ changes the sign:
\begin{equation}
-\frac{2iI_0}{m}\,e^{-im\pi}e^{im\Theta/2}e^{iu/2}=+\frac{2iI_0}{m}\,e^{iw/2}.
\label{bottom}
\end{equation}
Since $e^{iw/2}-e^{-iw/2}=2i\sin(w/2)$, the rings together give
\begin{equation}
K_\phi^{\text{rings}}=\frac{1}{2\pi}\,\frac{2iI_0}{m}\,2i\sin(w/2)
=-\frac{2I_0}{\pi m}\,\sin(w/2).
\label{rings}
\end{equation}

\textbf{Step 5: the sum.} Adding \eqref{legsum} and \eqref{rings},
\begin{equation}
K_\phi=\frac{2I_0}{\pi}\sin(w/2)\left[\frac{\Theta}{w}-\frac1m\right]
=\frac{2I_0}{\pi}\sin(w/2)\,\frac{m\Theta-w}{mw}.
\label{sum}
\end{equation}
By \eqref{abbr}, $m\Theta-w=-u$, and \eqref{sum} becomes \eqref{general}. The factor $k$, which came from the divergence condition in the first derivation, appears here when the contributions of legs and rings are put over a common denominator.

For even $m\neq0$ the two legs cancel and each half-circle integrates to zero. For $m=0$ the legs cancel, and so do the two equal and opposite half-ring currents. All even components of $K_\phi$ vanish.

\subsection*{Reading the spectrum}

\textbf{Straight legs.} With $\Theta=0$, equation \eqref{general} reduces for odd $m$ to
\begin{equation}
K_\phi(m,k)=-\frac{2I_0}{\pi m}\,\sin\frac{kL_a}{2}.
\label{nagoya}
\end{equation}
Its magnitude first peaks at $k=\pm\pi/L_a$, equally for both signs of $k$ and both signs of $m$. Your expectation for the untwisted antenna is correct.

\textbf{Right-handed half helix.} With $\Theta=\pi$, the axial spectrum \eqref{kz} peaks where $w=0$, which is
\begin{equation}
k=-\frac{m\pi}{L_a}.
\label{match}
\end{equation}
This is the condition for the phase $m\phi+kz$ to stay constant along a leg. For $m=+1$ and your antenna it is $k=-$31.4 m$^{-1}$, a wavelength of 20.0 cm. At the opposite wavenumber, $k=+\pi/L_a$, the sine in \eqref{short} is $\sin\pi=0$, so the $m=+1$ component vanishes there.

The azimuthal spectrum peaks at a larger $|k|$ than the axial one, because it carries the additional factor $k$. To locate the peak for $m=+1$, write $kL_a=-(\pi+2x)$. Then
\begin{equation}
\frac{\pi|K_\phi|}{2I_0}=\left|\sin x\left(1+\frac{\pi}{2x}\right)\right| ,
\label{gx}
\end{equation}
and a vanishing derivative requires
\begin{equation}
\tan x=x+\frac{2x^2}{\pi}.
\label{peak}
\end{equation}
On $0<x<\pi/2$ the ratio $(\tan x-x)/x^2$ rises steadily from zero to infinity, since its power series has positive coefficients. Hence \eqref{peak} has one root there, $x=$ 1.05. It has none for $\pi/2<x<\pi$, where the tangent is negative. The root gives
\begin{equation}
kL_a=-5.25,\qquad k=-52.5\ \text{m}^{-1},\qquad
\frac{\pi|K_\phi|}{2I_0}=2.17.
\label{peaknum}
\end{equation}

This is the highest point of the whole $m=+1$ curve:
\begin{itemize}
\item For $-\pi\le kL_a<0$, the bound $|\sin x|\le|x|$ keeps \eqref{gx} at or below $\pi/2$.
\item For $x\ge\pi$, \eqref{gx} is at most $3/2$.
\item For $k>0$, \eqref{short} gives a value below 1, because $kL_a/(kL_a+\pi)<1$.
\end{itemize}
So the peak amplitude at negative $k$ is more than twice that of any $m=+1$ component at positive $k$. The suppression is complete at $k=+\pi/L_a$, but not at every positive $k$.

The normalised magnitudes $\pi|K_\phi|/(2I_0)$ for $m=+1$ and $L_a=$ 10 cm are:

\begin{center}
\begin{tabular}{rcc}
$k$ (m$^{-1}$) & straight legs & right-handed half helix\\
\hline
$-$52.5 & 0.493 & 2.17\\
$-$31.4 & 1 & 1.57\\
$+$31.4 & 1 & 0\\
$+$52.5 & 0.493 & 0.544
\end{tabular}
\end{center}

\textbf{The sign of $m$ and the field.} Equation \eqref{general} is unchanged when $m$ and $k$ both change sign. The $m=-1$ spectrum is therefore the mirror image of the $m=+1$ spectrum, with its main lobe at positive $k$. With the static field along $+z$, the pattern that rotates right-handed about the field is $m=+1$, and it is launched mainly against the field.

If you reverse the field, the pattern rotating right-handed about it becomes $m=-1$ in these fixed coordinates. Its main lobe points towards $+z$, which is again against the field. To send that pattern along the field, use a left-handed half helix: $\Theta=-\pi$ replaces $kL_a+m\pi$ by $kL_a-m\pi$ in \eqref{short}, and the main lobe for $m=+1$ moves to positive $k$.

\subsection*{What each route assumes}

\textbf{Both routes} assume thin conductors on one cylinder, legs of constant pitch set half a turn apart, equal and opposite prescribed leg currents, uniform amplitude and phase along each leg, and rings lying in planes of constant $z$. They give the spectrum of the antenna current. The amplitude of a plasma wave at a given $(m,k)$ would also require the response of the plasma.

\textbf{Derivation 1} further assumes that the surface current is divergence-free everywhere, feed included. It needs no knowledge of how the current divides within a ring, as long as the ring carries no axial current. The price is that it cannot determine $K_\phi$ for $m=0$.

\textbf{Derivation 2} does not impose the divergence condition, but it needs the path of the current through every conductor. Suppose a fraction $\beta_+$ of the upper ring current, and $\beta_-$ of the lower, takes the half-circle of increasing $\phi$. By \eqref{arc} the two half-circles contribute equally per unit current for odd $m$, so \eqref{general} stays the same. For even $m\neq0$ each half-circle still gives zero. The component that changes is
\begin{equation}
K_\phi(0,k)=\frac{I_0}{2}\left[(2\beta_+-1)e^{-ikL_a/2}+(2\beta_--1)e^{ikL_a/2}\right],
\label{mzero}
\end{equation}
which vanishes for the equal division assumed above. An uneven ring thus adds an $m=0$ part and leaves the directional $m=\pm1$ spectrum as it was.